# How much energy does one binary symbol on a low-swing wire need?

A local wire is modelled as a single node of capacitance $C$ = 10 fF at temperature $T$ = 358 K. A driver holds the node at mean voltage $0$ or $V_s$. A noiseless comparator samples the node once per symbol, after the mean has settled, and decides against the threshold $V_s/2$. The error probability per symbol must not exceed $P$ = 10⁻¹⁵. There is no coding: each sample is decided by itself.

**Task.** Find the least value of $CV_s^2$ and the swing that goes with it.

Conventions:

- $k$ is Boltzmann's constant.
- $CV_s^2$ is the energy that a source of voltage $V_s$ delivers when the node rises from $0$ to $V_s$.
- The noise on the sampled voltage is thermal equilibrium noise alone. It is Gaussian with zero mean and variance $\sigma^2 = kT/C$, as derived below.
- The Gaussian tail is
$$Q(q)=\frac{1}{\sqrt{2\pi}}\int_q^\infty e^{-z^2/2}\,dz=\tfrac12\,\mathrm{erfc}\!\left(\frac{q}{\sqrt2}\right).$$

## A wrong attempt

**This attempt is wrong, and so is its answer. One of its lines is faulty. Try to find it.**

**W1.** Each sample has to carry one binary decision.

**W2.** Shannon's bound for thermal noise is $kT\ln 2$ per bit, so a sample with $CV_s^2 = kT\ln 2$ can carry its bit with as small an error probability as required.

**W3.** Solving for the swing gives
$$V_s=\sqrt{\frac{kT\ln 2}{C}}.$$

**W4.** In the present setting, $CV_s^2$ = 3.43 × 10⁻²¹ J and $V_s$ = 0.585 mV.

**Wrong answer:** a swing of 0.585 mV meets the error target.

## The symptom

**Stop and predict.** Suppose the target were made a thousand times stricter. How would the answer in W4 change?

It would not change at all, because $P$ appears nowhere in W3. Yet the task asks for a swing that meets a stated error probability.

**Stop and predict.** Compare the swing in W4 with the noise. Is half the swing larger or smaller than $\sigma$?

The noise has standard deviation $\sigma=\sqrt{kT/C}$ = 0.703 mV. The whole swing of W4 is smaller than this, and the distance from either level to the threshold is half the swing. In units of $\sigma$ that distance is
$$\frac{V_s}{2\sigma}=\frac12\sqrt{\frac{kT\ln2}{C}}\sqrt{\frac{C}{kT}}=\frac{\sqrt{\ln 2}}{2},$$
which equals 0.416. An error occurs when the noise carries the sample across the threshold, so the error probability is $Q(\sqrt{\ln2}/2)$ = 0.339. The target was 10⁻¹⁵.

Both $C$ and $T$ have cancelled. Under rule W3, neither a larger wire nor a colder one would lower this error probability.

## The faulty line

The faulty line is **W2**. It takes a bound for coded transmission over many samples and applies it to one uncoded sample. To see what $kT\ln2$ refers to, derive it for this same node.

Measure voltages from the midpoint $V_s/2$, and let $S$ be the mean square of the signal about that point. Take the noise in successive samples as independent. Shannon's capacity theorem for Gaussian noise then says that reliable transmission cannot exceed
$$\mathcal{C}=\tfrac12\log_2\!\left(1+\frac{S}{\sigma^2}\right)=\frac{\ln(1+x)}{2\ln2}\quad\text{bits per sample},\qquad x=\frac{CS}{kT}.$$
Here "reliable" means that the error probability can be made arbitrarily small by coding over sufficiently long blocks.

Use $\tfrac12CS$ as the measure of signal energy per sample. Since $\tfrac12CS=\tfrac12kTx$, the energy per reliably transmitted bit is at least
$$\frac{\tfrac12 CS}{\mathcal{C}}=kT\ln2\;\frac{x}{\ln(1+x)}.$$

**Stop and predict.** For which signal strength does this expression approach $kT\ln 2$: strong or weak?

For $x>0$ we have $\ln(1+x)<x$, so the expression lies above $kT\ln2$. It tends to $kT\ln2$ as $x\to0$. In that same limit $\mathcal{C}\to0$, so each bit is spread over a number of samples that grows without bound.

W2 therefore contains two mismatches:

1. **Coding.** The value $kT\ln2$ is approached when one bit is spread over many weak samples. W2 assigns it to a single sample that is decided alone.
2. **Energy measure.** The two levels lie at $\pm V_s/2$ about the midpoint, so $S=V_s^2/4$ and $\tfrac12CS=CV_s^2/8$. W2 sets $CV_s^2$, rather than $CV_s^2/8$, equal to $kT\ln2$.

Could a clever code rescue the swing of W4 at one bit per sample? There $x=\tfrac14\ln2$, and the capacity formula allows at most 0.115 bits per sample. This is less than one, so no code can do it.

**Stop and predict.** Suppose you repair the energy measure alone and set $CV_s^2=8kT\ln2$. Is the target met?

The distance to the threshold becomes $V_s/(2\sigma)=\sqrt{2\ln2}$, and the error probability becomes 0.120. This still exceeds the target. The first mismatch has to be removed as well, by calculating the error of a single decision.

## The mended derivation

### Step 1: the noise on the node

Let the driver be a source of voltage $V_0$ in series with a resistance at temperature $T$. When the node is at voltage $V$, it stores $\tfrac12CV^2$, and the source has given up the energy $V_0CV$ in supplying the charge $CV$. Up to a constant, the energy of node and source is
$$\tfrac12CV^2-V_0CV=\tfrac12C(V-V_0)^2-\tfrac12CV_0^2.$$

**Stop and predict.** What distribution of $v=V-V_0$ follows in equilibrium?

For a constant capacitance and classical statistics, the Boltzmann distribution gives
$$p(v)=\sqrt{\frac{C}{2\pi kT}}\;\exp\!\left(-\frac{Cv^2}{2kT}\right).$$
This is a Gaussian of zero mean and variance $\sigma^2=kT/C$. It is the same for $V_0=0$ and $V_0=V_s$, and the resistance does not enter.

### Step 2: the error probability

If the low level was sent, an error requires $v>V_s/2$. If the high level was sent, it requires $v<-V_s/2$. By the symmetry of $p(v)$ the two probabilities are equal, so the result holds for any proportion of lows and highs:
$$P_{\text{err}}=\int_{V_s/2}^{\infty}p(v)\,dv=Q\!\left(\frac{V_s}{2\sigma}\right)=Q\!\left(\frac{V_s}{2}\sqrt{\frac{C}{kT}}\right).$$

### Step 3: the bound

Define $q$ by $Q(q)=P$, where $P<\tfrac12$ so that $q>0$.

**Stop and predict.** Does the condition $P_{\text{err}}\le P$ set a lower or an upper limit on $V_s$?

$Q$ decreases as its argument grows, so the limit is a lower one:
$$\frac{V_s}{2}\sqrt{\frac{C}{kT}}\ge q.$$
Both sides are positive. Squaring and multiplying by $4kT$ gives
$$\boxed{\,CV_s^2\ge 4kT\,q^2,\qquad Q(q)=P\,}$$
The least swing is
$$V_{s,\min}=2q\sqrt{\frac{kT}{C}}.$$

### Step 4: the energy that is bounded

While the node charges from $0$ to $V_s$ through a resistance $R$, the mean current is $(V_s/R)\,e^{-t/RC}$. The source therefore delivers
$$\int_0^\infty V_s\,\frac{V_s}{R}\,e^{-t/RC}\,dt=CV_s^2.$$
The bound thus applies to the mean source energy per full rise. Of this energy, $\tfrac12CV_s^2$ is stored on the node, and the stored part has the bound $2kTq^2$.

**Stop and predict.** The wire is made longer and its capacitance doubles. What happens to the least swing and to the least $CV_s^2$?

The least swing falls by a factor $\sqrt2$, because the noise voltage falls by that factor. The least $CV_s^2$ stays the same: the doubled capacitance cancels the halved square of the swing.

## The size of the error

For the target $P$ = 10⁻¹⁵, solving $Q(q)=P$ gives $q$ = 7.94. The two answers compare as follows.

| Quantity | Wrong attempt | Mended result |
|---|---|---|
| $CV_s^2$ in units of $kT$ | 0.693 | 252 |
| $CV_s^2$ in J | 3.43 × 10⁻²¹ | 1.25 × 10⁻¹⁸ |
| Swing $V_s$ in mV | 0.585 | 11.2 |
| Error probability | 0.339 | 10⁻¹⁵ |

The wrong attempt underestimates the energy by the factor
$$\frac{4kTq^2}{kT\ln2}=\frac{4q^2}{\ln2},$$
which is 364 here. The swing is too small by the square root of that factor, 19.1.

The energy factor splits into the two mismatches found in W2:
$$\frac{4q^2}{\ln2}=8\times\frac{q^2}{2\ln2}.$$
The factor 8 comes from the energy measure. The remaining factor, 45.5, compares the uncoded decision with the Shannon limit when both use $\tfrac12CS$.

## Two checks to do yourself

**1. A looser target.** The permitted error probability is raised to 10⁻⁹. Predict whether the least energy falls in proportion to the error probability, then calculate it.

*Answer.* The new value is $q$ = 6.00, and the bound becomes $CV_s^2\ge$ 144 $kT$. The permitted error probability has risen by a factor 1.00 × 10⁶, while the energy has fallen by a factor 1.75. The energy follows $q^2$, not $P$.

**2. A higher supply.** The charge $CV_s$ for each rise is now drawn from a supply at an assumed $V_{DD}$ = 0.7 V, while the sampled noise still has variance $kT/C$. Predict whether the least supply energy is still independent of $C$.

*Answer.* The supply delivers $CV_sV_{DD}$ per rise. Inserting the least swing gives
$$E_{DD}\ge 2qV_{DD}\sqrt{kTC}.$$
This grows as $\sqrt C$, so a fourfold capacitance doubles it. For the wire above and the original target, it is 7.82 × 10⁻¹⁷ J. The bound on $CV_s^2$ remains independent of $C$, but it equals the energy drawn when the source voltage is $V_s$ itself.